# When Tunnelling Destroys Ferroelectric Order in a Mean-Field Ising Film: test program

```python
"""
Result under test: in mean-field theory the N-layer (001) simple-cubic film
    H = -J sum_<ij> sz_i sz_j - W sum_i sx_i      (Pauli matrices, J > 0)
has no ordered solution at any temperature when W >= J*lam_N, with
    lam_N = 4 + 2 cos(pi/(N+1)),
and below that field it orders under k*Tc = W / artanh(W/(J*lam_N)).
W: tunnelling field, J: energy of each bond (counted once), N: layers,
m: mean value of sz in a layer, T: temperature (as an energy in the tests).
Tests use J = 1; the worked example uses meV, nm, K and uC/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(7)


def lam(layers):
    return 4 + 2 * np.cos(np.pi / (layers + 1))


def critical_temperature(field, coupling):
    """Derived transition temperature, as an energy; zero if disordered."""
    return field / np.arctanh(field / coupling) if field < coupling else 0.0


def lattice_matrix(side, layers):
    """Neighbour matrix of a laterally periodic film, from its geometry."""
    shape = (side, side, layers)
    matrix = np.zeros((side * side * layers,) * 2)
    for x, y, z in np.ndindex(shape):
        i = np.ravel_multi_index((x, y, z), shape)
        neighbours = [((x + 1) % side, y, z), (x, (y + 1) % side, z)]
        if z + 1 < layers:
            neighbours.append((x, y, z + 1))
        for site in neighbours:
            j = np.ravel_multi_index(site, shape)
            matrix[i, j] += 1
            matrix[j, i] += 1
    return matrix


def layer_matrix(layers):
    return (4 * np.eye(layers) + np.eye(layers, k=1)
            + np.eye(layers, k=-1))


# Largest absolute eigenvalue over all lateral patterns
for side in (4, 5):
    for layers in range(1, 7):
        values = np.linalg.eigvalsh(lattice_matrix(side, layers))
        assert abs(np.max(np.abs(values)) - lam(layers)) < 1e-10

# Thick-film approach to the bulk value
thick = 50
shift = 6 - np.linalg.eigvalsh(layer_matrix(thick))[-1]
assert abs(shift * (thick + 1)**2 / np.pi**2 - 1) < 1e-3

# Thermal average of one spin from its Gibbs matrix, and the strict bound
sx = np.array([[0., 1.], [1., 0.]])
sz = np.diag([1., -1.])
for _ in range(200):
    W, h, T = rng.uniform(0.5, 6), rng.uniform(0.1, 5), rng.uniform(0.5, 5)
    energies, states = np.linalg.eigh(-W * sx - h * sz)
    weights = np.exp(-(energies - energies[0]) / T)
    weights /= weights.sum()
    average = weights @ np.diag(states.T @ sz @ states)
    E = np.hypot(W, h)
    assert abs(average - h / E * np.tanh(E / T)) < 1e-11
    assert average < h / W

# Spin-1/2 operators: threshold is half of coupling times eigenvalue
W_half, probe = 0.5 * lam(3), 1e-4
vector = np.linalg.eigh(-W_half * sx / 2 - probe * sz / 2)[1][:, 0]
susceptibility = vector @ (sz / 2) @ vector / probe
assert abs(lam(3) * susceptibility - 1) < 1e-6


def free_energy(params, field, T):
    """Product-state free energy per column of sites, J = 1.
    Each layer has a Bloch vector of length tanh(b) and angle theta."""
    b, theta = np.split(params, 2)
    length = np.tanh(b)
    mx, mz = length * np.cos(theta), length * np.sin(theta)
    entropy = np.logaddexp(b, -b) - b * length
    return (-field * mx.sum() - 2 * (mz**2).sum()
            - (mz[1:] * mz[:-1]).sum() - T * entropy.sum())


def variational_order(layers, field, T):
    """Largest layer order at the lowest free energy found."""
    best = None
    for _ in range(4):
        start = np.r_[rng.uniform(0.8, 2, layers),
                      rng.uniform(0.2, 1.2, layers)]
        found = minimize(free_energy, start, args=(field, T),
                         method="BFGS", options={"gtol": 1e-7})
        if best is None or found.fun < best.fun:
            best = found
    b, theta = np.split(best.x, 2)
    return np.max(np.abs(np.tanh(b) * np.sin(theta)))


# Direct minimization on both sides of the field and temperature limits
for layers in (1, 2, 3, 4):
    for T in (0.3, 1.0, 3.0):
        assert variational_order(layers, 1.02 * lam(layers), T) < 0.01
    assert variational_order(layers, 0.97 * lam(layers), 0.3) > 0.05
    W = 0.8 * lam(layers)
    Tc = critical_temperature(W, lam(layers))
    assert variational_order(layers, W, 0.97 * Tc) > 0.05
    assert variational_order(layers, W, 1.03 * Tc) < 0.01

# Classical limit of the transition temperature
assert abs(critical_temperature(1e-3, lam(3)) / lam(3) - 1) < 1e-6


def layer_order(matrix, field, T, steps=8000):
    """Iterate the layer equations from full alignment. The map is
    monotone, so this start leads to the largest solution."""
    m = np.ones(len(matrix))
    for _ in range(steps):
        h = matrix @ m
        E = np.sqrt(field**2 + h**2)
        new = h / E * (np.tanh(E / T) if T > 0 else 1.0)
        if np.max(np.abs(new - m)) < 1e-14:
            return new
        m = new
    return m


for layers in (1, 2, 5, 8):
    for T in (0.0, 0.5, 2.0, 5.0):
        m = layer_order(layer_matrix(layers), 1.01 * lam(layers), T)
        assert np.max(m) < 1e-6
    m = layer_order(layer_matrix(layers), 0.99 * lam(layers), 0.0)
    assert np.min(m) > 0.01


def cluster_threshold(dimension, outer_bonds):
    """Zero-temperature threshold W/J of a 2^dimension-site cluster treated
    exactly, with outer_bonds per site replaced by a mean field."""
    sites = 2**dimension
    basis = np.arange(2**sites)
    spins = 1 - 2 * ((basis[:, None] >> np.arange(sites)) & 1)
    bond_energy = np.zeros(len(basis))
    flips = np.zeros((len(basis),) * 2)
    for i in range(sites):
        flips[basis, basis ^ (1 << i)] = 1
        for d in range(dimension):
            j = i ^ (1 << d)
            if i < j:
                bond_energy -= spins[:, i] * spins[:, j]
    total = spins.sum(axis=1)
    small = 1e-3

    def excess(field):
        H = np.diag(bond_energy - small * total) - field * flips
        ground = eigh(H, subset_by_index=[0, 0])[1][:, 0]
        m = ground**2 @ total / sites
        return outer_bonds * m / small - 1

    return brentq(excess, 2, 9, xtol=1e-5)


assert abs(cluster_threshold(0, 4) - 4) < 1e-3
cluster = {"monolayer": cluster_threshold(2, 2),
           "bilayer": cluster_threshold(3, 2),
           "bulk": cluster_threshold(3, 3)}
mean_field = {"monolayer": lam(1), "bilayer": lam(2), "bulk": 6.0}
for name in cluster:
    assert cluster[name] < mean_field[name]


def dipole_plane_sum(height, radius=200):
    """Sum of (3x^2-r^2)/r^5 over a square-lattice plane, unit spacing;
    the region outside the radius is integrated as a continuum."""
    axis = np.arange(-radius, radius + 1)
    x, y = np.meshgrid(axis, axis)
    flat = x**2 + y**2
    keep = (flat <= radius**2) & (flat + height**2 > 0)
    r2 = (flat[keep] + height**2).astype(float)
    inside = np.sum((3 * x[keep]**2 - r2) / r2**2.5)
    return inside + np.pi * radius**2 / (radius**2 + height**2)**1.5


plane_sum = dipole_plane_sum(0)
bulk_sum = plane_sum + 2 * sum(dipole_plane_sum(n) for n in (1, 2, 3))
assert abs(bulk_sum - 4 * np.pi / 3) < 2e-3

# Worked example, energies in meV
J, W_H, W_D = 2.5, 12.0, 3.0
spacing_nm, P_sat, eps_background = 0.46, 5.0, 5.0
meV = 1e-3 * const.e
kB = const.k / meV

print("Round inputs, rough KH2PO4-like regime")
print(f"bond energy J = {J:.2f} meV")
print(f"tunnelling field, H case = {W_H:.2f} meV")
print(f"tunnelling field, D case = {W_D:.2f} meV")
print(f"H-case field / J = {W_H / J:.3f}")
print(f"site spacing = {spacing_nm:.2f} nm")
print(f"saturated polarization = {P_sat:.2f} uC/cm2")
print(f"background permittivity = {eps_background:.1f}")

print("Films: threshold; Tc of H and D cases; mean P of H case at 0 K")
ordered = []
for layers in (1, 2, 3, 5, 10):
    coupling = J * lam(layers)
    Tc_H = critical_temperature(W_H, coupling) / kB
    Tc_D = critical_temperature(W_D, coupling) / kB
    m = layer_order(J * layer_matrix(layers), W_H, 0.0)
    P_mean = P_sat * m.mean()
    if P_mean > 1e-3:
        ordered.append(layers)
        for factor, has_order in ((0.95, True), (1.05, False)):
            test = layer_order(J * layer_matrix(layers), W_H,
                               factor * kB * Tc_H)
            assert (np.max(test) > 0.01) == has_order
    print(f"N={layers} ({layers * spacing_nm:.2f} nm): "
          f"{coupling:.3f} meV; {Tc_H:.1f} K; {Tc_D:.1f} K; "
          f"{abs(P_mean):.2f} uC/cm2")
bulk_order = layer_order(np.array([[6 * J]]), W_H, 0.0)[0]
Tc_bulk = critical_temperature(W_H, 6 * J) / kB
print(f"bulk: {6 * J:.3f} meV; {Tc_bulk:.1f} K; "
      f"{critical_temperature(W_D, 6 * J) / kB:.1f} K; "
      f"{P_sat * bulk_order:.2f} uC/cm2")
N_limit = np.pi / np.arccos((W_H / J - 4) / 2) - 1
assert ordered[0] == int(np.floor(N_limit)) + 1
print(f"H case orders for N above {N_limit:.3f}")
print(f"thinnest ordered H film = {ordered[0]} layers")
profile = P_sat * layer_order(J * layer_matrix(3), W_H, 0.0)
assert profile[0] < profile[1]
print(f"N=3 at 0 K: surface P = {profile[0]:.2f} uC/cm2")
print(f"N=3 at 0 K: centre P = {profile[1]:.2f} uC/cm2")

print("Neglected: correlations (threshold / J)")
for name in cluster:
    print(f"{name}: mean field {mean_field[name]:.3f}, "
          f"cluster {cluster[name]:.3f}")

P_SI = P_sat * 1e-2
volume = (spacing_nm * 1e-9)**3
dipole = P_SI * volume
depolarizing = P_SI / (const.epsilon_0 * eps_background)
print("Neglected: electrostatics")
print(f"site dipole = {dipole / const.e * 1e9:.4f} e nm")
print(f"depolarizing field, normal P = {depolarizing / 1e8:.2f} MV/cm")
print(f"its energy per dipole = {dipole * depolarizing / meV:.2f} meV")
D = dipole**2 / (4 * np.pi * const.epsilon_0 * eps_background * volume) / meV
J_short = (6 * J - D * bulk_sum) / 6
mono_total = 4 * J_short + D * plane_sum
print(f"dipolar energy scale = {D:.3f} meV")
print(f"lattice sums: plane {plane_sum:.4f}, bulk {bulk_sum:.4f}")
print(f"dipolar part of bulk coupling = {D * bulk_sum:.2f} meV")
print(f"short-range J left at fixed bulk total = {J_short:.3f} meV")
print(f"monolayer threshold with dipoles = {mono_total:.2f} meV")
print(f"monolayer Tc with dipoles, H case = "
      f"{critical_temperature(W_H, mono_total) / kB:.1f} K")

print("Neglected: surface change; temperature of use")
print(f"in-plane J to restore monolayer order > {W_H / 4:.2f} meV")
print(f"strengthening needed = {100 * (W_H / (4 * J) - 1):.1f} percent")
print(f"300 K / bulk Tc of H case = {300 / Tc_bulk:.2f}")
print("no test failed")
```

Output:

```
Round inputs, rough KH2PO4-like regime
bond energy J = 2.50 meV
tunnelling field, H case = 12.00 meV
tunnelling field, D case = 3.00 meV
H-case field / J = 4.800
site spacing = 0.46 nm
saturated polarization = 5.00 uC/cm2
background permittivity = 5.0
Films: threshold; Tc of H and D cases; mean P of H case at 0 K
N=1 (0.46 nm): 10.000 meV; 0.0 K; 112.5 K; 0.00 uC/cm2
N=2 (0.92 nm): 12.500 meV; 71.6 K; 142.2 K; 1.40 uC/cm2
N=3 (1.38 nm): 13.536 meV; 99.1 K; 154.5 K; 2.21 uC/cm2
N=5 (2.30 nm): 14.330 meV; 114.9 K; 163.8 K; 2.57 uC/cm2
N=10 (4.60 nm): 14.797 meV; 123.3 K; 169.3 K; 2.78 uC/cm2
bulk: 15.000 meV; 126.8 K; 171.7 K; 3.00 uC/cm2
H case orders for N above 1.710
thinnest ordered H film = 2 layers
N=3 at 0 K: surface P = 2.04 uC/cm2
N=3 at 0 K: centre P = 2.56 uC/cm2
Neglected: correlations (threshold / J)
monolayer: mean field 4.000, cluster 3.678
bilayer: mean field 5.000, cluster 4.594
bulk: mean field 6.000, cluster 5.675
Neglected: electrostatics
site dipole = 0.0304 e nm
depolarizing field, normal P = 11.29 MV/cm
its energy per dipole = 34.31 meV
dipolar energy scale = 2.730 meV
lattice sums: plane 4.5168, bulk 4.1888
dipolar part of bulk coupling = 11.44 meV
short-range J left at fixed bulk total = 0.594 meV
monolayer threshold with dipoles = 14.71 meV
monolayer Tc with dipoles, H case = 121.7 K
Neglected: surface change; temperature of use
in-plane J to restore monolayer order > 3.00 meV
strengthening needed = 20.0 percent
300 K / bulk Tc of H case = 2.37
no test failed
```
